# Sampling Joint Exit Times and States from a Kinetic Monte Carlo Superbasin: test program

```python
"""
Result under test: exit from a finite superbasin of a continuous-time Markov
chain has the joint density  f(t, c) = [p0 exp(Q t) R]_c  and is sampled by
solving S(t) = p0 exp(Q t) 1 = u and then drawing c with weights p(t) R.
  hop[i, j]   rate between basin states i and j (1/s)
  exits[i, c] rate R from basin state i through exit channel c (1/s)
  Q           hop minus the diagonal of all outgoing rates
  N           inverse of -Q, mean residence times (s)
  weight      Boltzmann weights of the basin states
Model: adatom on a six-site strip island with an internal domain wall.
Channels: 0 descent left, 1 descent right, 2+i second atom lands while the
adatom is on site i (counted from zero).
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm

PREFACTOR = 1.0e13                       # 1/s
ENERGY = np.array([0.0, -0.05, 0.0, 0.0, 0.0, 0.0])   # eV
SADDLE, WALL = 0.40, 0.75                # eV
DOWN_LEFT, DOWN_RIGHT = 0.75, 0.73       # eV
SITES = len(ENERGY)
START = np.eye(SITES)[0]


def thermal_energy(temperature):
    return constants.k * temperature / constants.e


def make_basin(temperature, landing, wall=WALL):
    kt = thermal_energy(temperature)
    saddles = [SADDLE, SADDLE, wall, SADDLE, SADDLE]
    hop = np.zeros((SITES, SITES))
    for i, top in enumerate(saddles):
        hop[i, i + 1] = PREFACTOR * np.exp(-(top - ENERGY[i]) / kt)
        hop[i + 1, i] = PREFACTOR * np.exp(-(top - ENERGY[i + 1]) / kt)
    exits = np.zeros((SITES, SITES + 2))
    exits[0, 0] = PREFACTOR * np.exp(-(DOWN_LEFT - ENERGY[0]) / kt)
    exits[-1, 1] = PREFACTOR * np.exp(-(DOWN_RIGHT - ENERGY[-1]) / kt)
    exits[:, 2:] = landing * np.eye(SITES)
    weight = np.exp(-ENERGY / kt)
    return hop, exits, weight / weight.sum()


def residence_matrix(hop, exits):
    """Inverse of -Q by state elimination without any subtraction."""
    a, r = hop.copy(), exits.sum(axis=1)
    n = len(r)
    x, pivot = np.eye(n), np.zeros(n)
    for s in range(n - 1, 0, -1):
        pivot[s] = a[s, :s].sum() + r[s]
        share = a[:s, s] / pivot[s]
        a[:s, :s] += np.outer(share, a[s, :s])
        r[:s] += share * r[s]
        x[:s] += np.outer(share, x[s])
    x[0] /= r[0]
    for s in range(1, n):
        x[s] = (x[s] + a[s, :s] @ x[:s]) / pivot[s]
    return x


class Superbasin:
    def __init__(self, hop, exits, weight, p0):
        self.exits, self.p0 = exits, p0
        self.N = residence_matrix(hop, exits)
        self.root = np.sqrt(weight)
        g = self.root[:, None] * self.N / self.root
        tau, self.V = np.linalg.eigh(0.5 * (g + g.T))
        self.tau = np.maximum(tau, np.finfo(float).eps * tau.max())
        self.amp = (p0 / self.root) @ self.V
        self.prob = p0 @ self.N @ exits
        self.mean = (p0 @ self.N).sum()
        self.time_moment = p0 @ self.N @ self.N @ exits

    def occupation(self, t):
        decay = np.exp(-np.atleast_1d(t)[:, None] / self.tau)
        return (self.amp * decay) @ self.V.T * self.root

    def survival(self, t):
        return self.occupation(t).sum(axis=1)

    def cumulative(self, t):
        return (self.p0 - self.occupation(t)) @ self.N @ self.exits

    def channel_weights(self, t):
        w = np.clip(self.occupation(t), 0.0, None) @ self.exits
        return w / w.sum(axis=1, keepdims=True)

    def sample(self, u, v):
        low = -np.log(u) / self.exits.sum(axis=1).max()
        high = 2.0 * low
        while True:
            short = self.survival(high) > u
            if not short.any():
                break
            high = np.where(short, 2.0 * high, high)
        a, b = np.log(low), np.log(high)
        for _ in range(55):
            mid = 0.5 * (a + b)
            early = self.survival(np.exp(mid)) > u
            a, b = np.where(early, mid, a), np.where(early, b, mid)
        t = np.exp(0.5 * (a + b))
        cum = np.cumsum(self.channel_weights(t), axis=1)
        cum /= cum[:, -1:]
        return t, (v[:, None] >= cum).sum(axis=1)


def generator(hop, exits):
    return hop - np.diag(hop.sum(axis=1) + exits.sum(axis=1))


def full_generator(hop, exits):
    n, m = exits.shape
    full = np.zeros((n + m, n + m))
    full[:n, :n], full[:n, n:] = generator(hop, exits), exits
    return full


def direct_kmc(hop, exits, walkers, rng):
    """Every hop is carried out; all walkers start on the first site."""
    rates = np.hstack([hop, exits])
    total = rates.sum(axis=1)
    cum = np.cumsum(rates, axis=1) / total[:, None]
    cum[:, -1] = 1.0
    state = np.zeros(walkers, dtype=int)
    clock, hops = np.zeros(walkers), np.zeros(walkers)
    channel, alive = np.zeros(walkers, dtype=int), np.arange(walkers)
    while alive.size:
        s = state[alive]
        clock[alive] += rng.exponential(size=alive.size) / total[s]
        new = (rng.random(alive.size)[:, None] >= cum[s]).sum(axis=1)
        out = new >= SITES
        channel[alive[out]] = new[out] - SITES
        alive, new = alive[~out], new[~out]
        state[alive] = new
        hops[alive] += 1
    return clock, channel, hops


# ---- joint law: direct simulation, sampler and full matrix exponential ----
rng = np.random.default_rng(12345)
T_TEST, WALKERS = 1200.0, 100000
slow = PREFACTOR * np.exp(-WALL / thermal_energy(T_TEST))
hop, exits, weight = make_basin(T_TEST, 0.2 * slow)
hot = Superbasin(hop, exits, weight, START)
full = full_generator(hop, exits)
edges = hot.mean * np.array([0.3, 0.8, 1.5, 3.0])
absorbed = np.array([expm(full * t)[0, SITES:] for t in edges])
final = expm(full * 200 * hot.mean)[0, SITES:]
assert np.allclose(hot.cumulative(edges), absorbed, atol=1e-9)
assert np.allclose(hot.prob, final, atol=1e-9)
cells = np.diff(np.vstack([0 * final, absorbed, final]), axis=0)


def chi_square(t, c, law):
    count = np.zeros(law.shape)
    np.add.at(count, (np.searchsorted(edges, t), c), 1)
    return ((count - len(t) * law) ** 2 / (len(t) * law)).sum()


t_kmc, c_kmc, n_hops = direct_kmc(hop, exits, WALKERS, rng)
t_smp, c_smp = hot.sample(1.0 - rng.random(WALKERS), rng.random(WALKERS))
freedom = cells.size - 1
limit = freedom + 5 * np.sqrt(2 * freedom)
chi_kmc = chi_square(t_kmc, c_kmc, cells)
chi_smp = chi_square(t_smp, c_smp, cells)
product = np.outer(cells.sum(axis=1), cells.sum(axis=0))
chi_product = chi_square(t_kmc, c_kmc, product)
assert chi_kmc < limit and chi_smp < limit
assert chi_product > 5 * limit

hops_hot = START @ hot.N @ hop.sum(axis=1)
assert abs(n_hops.mean() - hops_hot) < 5 * n_hops.std() / np.sqrt(WALKERS)
for c in (0, 1):
    chosen = t_kmc[c_kmc == c]
    error = chosen.std() / np.sqrt(chosen.size)
    assert abs(chosen.mean() - hot.time_moment[c] / hot.prob[c]) < 5 * error

# ---- quasi-stationary start: exponential time, independent channel ----
quasi = np.abs(hot.V[:, -1] * hot.root)
quasi /= quasi.sum()
for t in hot.mean * np.array([0.1, 1.0, 3.0]):
    row = quasi @ expm(full * t)[:SITES]
    assert abs(row[:SITES].sum() - np.exp(-t / hot.tau[-1])) < 1e-9
    split = row[SITES:] / row[SITES:].sum()
    assert np.allclose(split, quasi @ exits * hot.tau[-1], atol=1e-8)

# ---- very stiff basin against high-precision arithmetic ----
T_COLD = 130.0
hop, exits, weight = make_basin(T_COLD, 0.0)
cold = Superbasin(hop, exits, weight, START)
mp.mp.dps = 50
precise = mp.matrix(SITES, SITES)
for i in range(SITES):
    for j in range(SITES):
        if i != j:
            precise[i, j] = mp.mpf(float(hop[i, j]))
    precise[i, i] = -mp.fsum([mp.mpf(float(x)) for x in hop[i]]
                             + [mp.mpf(float(x)) for x in exits[i]])
reference = float(mp.lu_solve(-precise, mp.ones(SITES, 1))[0])
plain = np.linalg.solve(-generator(hop, exits), np.ones(SITES))[0]
error_elimination = abs(cold.mean / reference - 1)
error_plain = abs(plain / reference - 1)
assert error_elimination < 1e-12 and error_plain > 1e-5
evolved = mp.expm(precise * mp.mpf(float(cold.mean)))
evolved = np.array([float(evolved[0, j]) for j in range(SITES)])
assert np.allclose(cold.occupation(cold.mean)[0], evolved, atol=1e-10)
stiffness = hop.max() / exits[0, 0]

# ---- worked example ----
T_EX, FLUX = 300.0, 0.01
landing = FLUX * (SITES - 1)
hop, exits, weight = make_basin(T_EX, landing)
ex = Superbasin(hop, exits, weight, START)
Q = generator(hop, exits)


def grouped(values):
    return np.array([values[0], values[1], values[2:].sum()])


group_exits = np.column_stack([exits[:, 0], exits[:, 1],
                               exits[:, 2:].sum(axis=1)])
prob = grouped(ex.prob)
cond_mean = grouped(ex.time_moment) / prob
for c in range(3):
    integral = quad(lambda t: t * (START @ expm(Q * t) @ group_exits[:, c]),
                    0, 35 * ex.tau[-1], epsabs=1e-6, epsrel=1e-6)[0]
    assert abs(integral / (prob[c] * cond_mean[c]) - 1) < 1e-4
hops_ex = START @ ex.N @ hop.sum(axis=1)


def local_equilibrium(weight, exits):
    rate = weight @ exits
    return rate / rate.sum(), 1 / rate.sum()


eq_prob, eq_mean = local_equilibrium(weight, exits)
eq_group = grouped(eq_prob)

# slow exits restore local equilibrium, with an error linear in their scale
gap = []
for scale in (1e-2, 1e-3):
    weak = Superbasin(hop, scale * exits, weight, START)
    gap.append(weak.prob[0] - eq_prob[0])
assert abs(gap[0] / gap[1] - 10) < 0.3
assert abs(weak.mean * scale / eq_mean - 1) < 5e-3

# without the domain wall local equilibrium is good: the wall is the cause
hop_o, exits_o, weight_o = make_basin(T_EX, landing, wall=SADDLE)
opened = Superbasin(hop_o, exits_o, weight_o, START)
open_eq, open_eq_mean = local_equilibrium(weight_o, exits_o)
assert np.abs(opened.prob - open_eq).max() < 1e-4
assert abs(opened.mean / open_eq_mean - 1) < 1e-4
assert abs(prob[0] - eq_group[0]) > 0.1

print(f"temperature {T_EX:.0f} K, thermal energy {thermal_energy(T_EX):.6f} eV")
print(f"ordinary hop rate {hop[0, 1]:.4e} 1/s")
print(f"hop rate out of deep site 2, each way {hop[1, 0]:.4e} 1/s")
print(f"domain wall crossing rate {hop[2, 3]:.4f} 1/s")
print(f"descent rate left {exits[0, 0]:.4f}, right {exits[-1, 1]:.4f} 1/s")
print(f"landing rate of second atom {landing:.4f} 1/s")
print("Boltzmann weights of sites 1-6:", np.round(weight, 5))
print("mean residence times of sites 1-6 (s):", np.round(START @ ex.N, 5))
print(f"two longest relaxation times {ex.tau[-1]:.5f}, {ex.tau[-2]:.5f} s")
print(f"third relaxation time {ex.tau[-3]:.3e} s")
names = ("left", "right", "landing")
for c, name in enumerate(names):
    print(f"{name}: exit probability {prob[c]:.5f}, "
          f"conditional mean time {cond_mean[c]:.4f} s")
print(f"mean exit time {ex.mean:.5f} s")
print(f"mean number of hops replaced {hops_ex:.4e}")
print("local equilibrium probabilities left, right, landing:",
      np.round(eq_group, 5))
print(f"local equilibrium mean exit time {eq_mean:.5f} s")
left_share = ex.prob[2:5].sum() / prob[2]
print(f"adatom on sites 1-3 at landing: exact {left_share:.5f}, "
      f"local equilibrium {weight[:3].sum():.5f}")
for t in (0.2, 1.0, 5.0):
    joint = ex.cumulative(t)[0, 1]
    independent = prob[1] * (1 - ex.survival(t)[0])
    local = eq_group[1] * (1 - np.exp(-t / eq_mean))
    print(f"right exit before {t:.1f} s: exact {joint:.5f}, independent "
          f"marginals {independent:.5f}, local equilibrium {local:.5f}")
for u, v in ((0.9, 0.7), (0.2, 0.7)):
    t, c = ex.sample(np.array([u]), np.array([v]))
    assert abs((START @ expm(Q * t[0])).sum() - u) < 1e-6
    w = grouped(ex.channel_weights(t)[0])
    print(f"draw u={u}, v={v}: time {t[0]:.5f} s, "
          f"channel {names[min(c[0], 2)]}")
    print("  occupation at that time:", np.round(ex.occupation(t)[0], 5))
    print("  conditional left, right, landing:", np.round(w, 5))
print(f"without wall: left probability {opened.prob[0]:.6f}, "
      f"local equilibrium {open_eq[0]:.6f}")
print(f"exits scaled by 0.01 and 0.001: left probability minus local "
      f"equilibrium {gap[0]:.3e}, {gap[1]:.3e}")
print(f"joint-law test at {T_TEST:.0f} K: {WALKERS} runs, {cells.size} cells, "
      f"{freedom} degrees of freedom")
print(f"chi-square: direct KMC {chi_kmc:.1f}, sampler {chi_smp:.1f}, "
      f"direct KMC against product law {chi_product:.0f}")
print(f"mean hops at {T_TEST:.0f} K: direct KMC {n_hops.mean():.2f}, "
      f"formula {hops_hot:.2f}")
print(f"stiff test at {T_COLD:.0f} K: fastest hop / left descent "
      f"{stiffness:.2e}")
print(f"relative error of mean time: elimination {error_elimination:.1e}, "
      f"plain solve {error_plain:.1e}")
print("tests ok")
```

Output:

```
temperature 300 K, thermal energy 0.025852 eV
ordinary hop rate 1.9068e+06 1/s
hop rate out of deep site 2, each way 2.7563e+05 1/s
domain wall crossing rate 2.5151 1/s
descent rate left 2.5151, right 5.4518 1/s
landing rate of second atom 0.0500 1/s
Boltzmann weights of sites 1-6: [0.08391 0.58046 0.08391 0.08391 0.08391 0.08391]
mean residence times of sites 1-6 (s): [0.21291 1.47287 0.21291 0.06597 0.06597 0.06597]
two longest relaxation times 1.97416, 0.35547 s
third relaxation time 5.244e-07 s
left: exit probability 0.53550, conditional mean time 1.9600 s
right: exit probability 0.35967, conditional mean time 2.3296 s
landing: exit probability 0.10483, conditional mean time 1.9949 s
mean exit time 2.09662 s
mean number of hops replaced 2.1271e+06
local equilibrium probabilities left, right, landing: [0.29372 0.63669 0.06959]
local equilibrium mean exit time 1.39181 s
adatom on sites 1-3 at landing: exact 0.90560, local equilibrium 0.74827
right exit before 0.2 s: exact 0.00828, independent marginals 0.02557, local equilibrium 0.08522
right exit before 1.0 s: exact 0.10009, independent marginals 0.12818, local equilibrium 0.32631
right exit before 5.0 s: exact 0.32482, independent marginals 0.32894, local equilibrium 0.61916
draw u=0.9, v=0.7: time 0.27735 s, channel right
  occupation at that time: [0.09529 0.65921 0.09529 0.01674 0.01674 0.01674]
  conditional left, right, landing: [0.63757 0.24272 0.11971]
draw u=0.2, v=0.7: time 3.32119 s, channel right
  occupation at that time: [0.01988 0.13752 0.01988 0.00757 0.00757 0.00757]
  conditional left, right, landing: [0.49359 0.40769 0.09872]
without wall: left probability 0.293727, local equilibrium 0.293724
exits scaled by 0.01 and 0.001: left probability minus local equilibrium 4.247e-03, 4.277e-04
joint-law test at 1200 K: 100000 runs, 40 cells, 39 degrees of freedom
chi-square: direct KMC 28.7, sampler 37.4, direct KMC against product law 10303
mean hops at 1200 K: direct KMC 67.57, formula 67.66
stiff test at 130 K: fastest hop / left descent 3.70e+13
relative error of mean time: elimination 2.2e-16, plain solve 7.3e-04
tests ok
```
